# Pressure, diffusion thickness and transport-limited growth at fixed molar flow

Q: I grow GaAs from trimethylgallium in nitrogen on a flat, hot plate. Suppose I pump down from 760 to 76 Torr and leave the mass-flow controllers and the temperature alone. The diffusivity goes up. Should the diffusion layer not become thicker?

A: It would if nothing else changed, but the gas also moves faster. Let $c$ be the total molar concentration, $N$ the molar flow and $A$ the duct cross-section. For an ideal gas $c=P/(RT)$. The moles crossing the section each second are $N=cUA$, where $U$ is the gas speed outside the layers at the walls, taken as uniform over the section. Hence

$$U=\frac{N}{cA}=\frac{NRT}{PA}\propto\frac1P .$$

Ten times less pressure means ten times the speed. Whether this cancels the change in diffusivity depends on how diffusivity and viscosity vary with pressure.

Q: Then start with diffusivity. Why does it depend on pressure, and how strongly?

A: Through the free path. A molecule with collision cross-section $\sigma$ sweeps a volume $\sigma\ell$ over a distance $\ell$. It meets one target on average when $n\sigma\ell=1$, with $n$ the number density, so $\ell=1/(n\sigma)$. Motion of the targets changes this by a numerical factor that does not depend on $n$.

Now let precursor molecules of density $n_p(z)$ and thermal speed $v$ cross the plane $z=0$. Those travelling at angle $\theta$ to the $z$ axis last collided, on average, at height $-\ell\cos\theta$, and carry the density found there. Summing over directions gives the net flux

$$J_p=\int\frac{d\Omega}{4\pi}\,v\cos\theta\left[n_p(0)-\ell\cos\theta\,\frac{dn_p}{dz}\right]=-\frac{v\ell}{3}\frac{dn_p}{dz},$$

because $\cos\theta$ averages to zero over the sphere and $\cos^2\theta$ to $1/3$. So $D=v\ell/3\propto1/n$, and at fixed temperature $D\propto1/P$. A heavy molecule in a light gas keeps part of its direction after a collision. That changes the factor $1/3$, but not the dependence on $n$, since every collision rate is proportional to $n$.

Q: And viscosity? I would expect a thinner gas to be less viscous.

A: There are fewer carriers of momentum, but each comes from farther away. If the gas drifts along the plate with velocity $u(z)$, replace the density in the argument above by the momentum density $nmu(z)$, with $m$ the molecular mass. The momentum flux is $-(nmv\ell/3)\,du/dz$, so

$$\mu=\frac{nmv\ell}{3}=\frac{mv}{3\sigma},$$

in which $n$ has cancelled. The viscosity $\mu$ does not depend on pressure as long as the free path is much shorter than the layer. The kinematic viscosity $\nu=\mu/\rho$ does, because the mass density $\rho=cM$, with $M$ the molar mass of the carrier, is proportional to $P$. Thus $U$, $D$ and $\nu$ all vary as $1/P$.

Q: How does that fix the thickness?

A: First as an estimate. Gas reaches a point $x$ from the leading edge after a time of about $x/U$, and diffusion spreads over about $\sqrt{Dx/U}$ in that time. At lower pressure the precursor diffuses faster, but has proportionately less time to do so.

Q: The gas near the plate is slower than $U$, though. Could the velocity profile change and spoil the cancellation?

A: That needs the equations. Take steady laminar flow at uniform temperature, so the density is uniform at each pressure. Let $u$ and $w$ be the velocities along $x$ and away from the plate along $z$, and let $Y$ be the local precursor mole fraction. The precursor is dilute, so it affects neither the flow nor $D$. In a thin layer, diffusion along $x$ is negligible beside diffusion along $z$, and the outer speed is constant:

$$\frac{\partial u}{\partial x}+\frac{\partial w}{\partial z}=0,\qquad
u\frac{\partial u}{\partial x}+w\frac{\partial u}{\partial z}=\nu\frac{\partial^2u}{\partial z^2},\qquad
u\frac{\partial Y}{\partial x}+w\frac{\partial Y}{\partial z}=D\frac{\partial^2Y}{\partial z^2}.$$

Write $u=U\hat u$ and $w=U\hat w$. Divide the momentum equation by $U^2$ and the species equation by $U$:

$$\hat u\frac{\partial\hat u}{\partial x}+\hat w\frac{\partial\hat u}{\partial z}=\frac{\nu}{U}\frac{\partial^2\hat u}{\partial z^2},\qquad
\hat u\frac{\partial Y}{\partial x}+\hat w\frac{\partial Y}{\partial z}=\frac{D}{U}\frac{\partial^2Y}{\partial z^2}.$$

The lengths $x$ and $z$ are still in metres. Pressure can enter only through two coefficients:

$$\frac{\nu}{U}=\frac{\mu}{cM}\,\frac{cA}{N}=\frac{\mu A}{MN},\qquad \frac{D}{U}=\frac{(cD)A}{N}.$$

Neither depends on $P$, because $\mu$ and the product $cD$ do not. The boundary conditions are $\hat u=\hat w=0$ at the plate and $\hat u=1$ far away, with $Y=y$, the feed mole fraction, far away. If the surface consumes precursor as fast as it arrives, $Y=0$ at the plate. At the leading edge, $x=0$, the gas arrives with $\hat u=1$ and $Y=y$. No pressure appears in any of these conditions. The maps of $\hat u$ and $Y$ are therefore the same at both pressures, point by point.

Q: What exactly do you call the diffusion thickness?

A: The distance over which the mole fraction would rise from zero to $y$ if it kept its slope at the wall:

$$\delta=\frac{y}{(\partial Y/\partial z)_{z=0}} .$$

Since the map of $Y$ is unchanged, so is $\delta$.

Q: I would like a formula that gives me millimetres.

A: Use the similarity variable $\eta=z\sqrt{U/(\nu x)}$ and the stream function $\psi=\sqrt{\nu Ux}\,f(\eta)$, with $u=\partial\psi/\partial z$ and $w=-\partial\psi/\partial x$, which satisfies continuity. Since $\partial\eta/\partial x=-\eta/(2x)$,

$$u=Uf',\qquad w=\frac12\sqrt{\frac{\nu U}{x}}\,(\eta f'-f).$$

The two terms on the left of the momentum equation are

$$u\frac{\partial u}{\partial x}=-\frac{U^2}{2x}\eta f'f'',\qquad w\frac{\partial u}{\partial z}=\frac{U^2}{2x}(\eta f'-f)f''.$$

Their sum is $-U^2ff''/(2x)$, and the right side is $U^2f'''/x$. This gives the Blasius equation

$$f'''+\tfrac12ff''=0,\qquad f(0)=f'(0)=0,\quad f'(\infty)=1.$$

Put $Y=y\,\varphi(\eta)$ in the species equation. The terms with $\eta f'$ cancel in the same way. The left side is $-yUf\varphi'/(2x)$ and the right side is $yUD\varphi''/(\nu x)$. With the Schmidt number $\mathrm{Sc}=\nu/D$,

$$\varphi''+\tfrac12\mathrm{Sc}\,f\varphi'=0 .$$

The Blasius equation says $f/2=-f'''/f''$, so $\varphi''/\varphi'=\mathrm{Sc}\,f'''/f''$. Integrating once gives $\varphi'=C(f'')^{\mathrm{Sc}}$. The constant follows from $\varphi(\infty)-\varphi(0)=1$, and the wall slope is

$$g(\mathrm{Sc})\equiv\varphi'(0)=\frac{[f''(0)]^{\mathrm{Sc}}}{\int_0^\infty(f'')^{\mathrm{Sc}}d\eta}.$$

Since $(\partial Y/\partial z)_{z=0}=y\,g\sqrt{U/(\nu x)}$,

$$\delta=\frac1g\sqrt{\frac{\nu x}{U}}=\frac{x}{g(\mathrm{Sc})\sqrt{\mathrm{Re}}},\qquad \mathrm{Re}=\frac{Ux}{\nu}.$$

Numerical integration of the Blasius equation gives $f''(0)=0.332$. At $\mathrm{Sc}=1$ the integral in $g$ is $f'(\infty)-f'(0)=1$, so $g=0.332$. For large $\mathrm{Sc}$ the concentration layer lies close to the wall, where $f\approx f''(0)\eta^2/2$. Then $\varphi'\propto\exp[-\mathrm{Sc}\,f''(0)\eta^3/12]$, whose width scales as $\mathrm{Sc}^{-1/3}$, so $g\propto\mathrm{Sc}^{1/3}$. The approximation $g\approx0.332\,\mathrm{Sc}^{1/3}$ matches the value at $\mathrm{Sc}=1$ and the scaling at large $\mathrm{Sc}$, where it is about 2 % too low.

Q: Put in numbers for my plate.

A: Take round, rough inputs: $T=900$ K, $N=0.10$ mol/s, a duct 100 mm wide and 40 mm high, $x=50$ mm, $y=10^{-4}$, $\mu=3.9\times10^{-5}$ Pa s, $M=0.028$ kg/mol, and $D=0.60$ cm²/s at 760 Torr. The gas is preheated to the plate temperature.

At 760 Torr, $c=13.54$ mol/m³ and

$$U=\frac{0.10}{13.54\times0.100\times0.040}=1.85\ \text{m/s},\qquad \nu=\frac{3.9\times10^{-5}}{13.54\times0.028}=1.03\times10^{-4}\ \text{m}^2/\text{s}.$$

At 76 Torr, $c$ is ten times smaller, while $U=18.5$ m/s, $\nu=10.3$ cm²/s and $D=6.0$ cm²/s. The transit time $x/U$ falls from 27 to 2.7 ms, and $\sqrt{Dx/U}$ is 1.3 mm in both cases. Both pressures give $\mathrm{Re}=897$ and $\mathrm{Sc}=1.71$. The integral for $g$ gives 0.4005; the cube-root approximation gives 0.397. Thus

$$\delta=\frac{50\ \text{mm}}{0.4005\times\sqrt{897}}=4.2\ \text{mm}$$

at either pressure.

Q: But there is ten times less precursor in each cubic metre. Surely the growth rate falls?

A: The concentration falls, but each precursor molecule diffuses faster. The molar flux to the plate is

$$J=cD\left(\frac{\partial Y}{\partial z}\right)_{z=0}=\frac{(cD)\,y}{\delta}.$$

Since $c\propto P$ and $D\propto1/P$, their product is fixed. Here $cD=8.12\times10^{-4}$ mol/(m s), and

$$J=\frac{8.12\times10^{-4}\times10^{-4}}{4.17\times10^{-3}}=1.95\times10^{-5}\ \text{mol/(m}^2\,\text{s)} .$$

Each trimethylgallium molecule supplies one gallium atom, with arsenic in excess. The cubic cell of GaAs has edge 0.565 nm and holds four formula units, so a mole occupies $2.715\times10^{-5}$ m³. Multiplying by $J$ gives a growth rate of about 32 nm/min, or 1.9 µm/h, at both pressures in this model.

Q: I have also heard that low pressure makes the boundary layer thicker. Is that wrong?

A: It is right for a different comparison. Hold the speed $U$ fixed instead of the molar flow. Then $\nu/U\propto1/P$, $\mathrm{Sc}$ is unchanged, and

$$\delta\propto\sqrt{\nu/U}\propto P^{-1/2},\qquad J=\frac{(cD)y}{\delta}\propto P^{1/2}.$$

On an open plate, going from 760 to 76 Torr makes the layer 3.16 times thicker and cuts the flux to 0.316 of its value. In your duct the changes would be smaller. At 76 Torr $\mathrm{Re}$ would be only 90, and the slow layers on plate and ceiling, each about $5x/\sqrt{\mathrm{Re}}=26$ mm thick on its own, would meet and speed up the gas between them. Fixed speed means that the molar flow has been cut tenfold.

The precursor setting matters too. If you hold its partial pressure $p$ fixed, at fixed total molar flow, then $y=p/P$ and $J\propto1/P$. The flux rises tenfold, but so does the precursor feed. The result you asked about is for fixed mole fraction.

Q: Can I then go down in pressure as far as the pump allows?

A: No, because the surface must keep up. Define the transfer coefficient $h=D/\delta$. With $\delta$ fixed, $h\propto1/P$: it is 0.0144 m/s at 760 Torr and 0.144 m/s at 76 Torr. Suppose the surface consumes precursor at the rate $k\,cY$ per unit area. The wall condition $Y=0$ is replaced by

$$D\frac{\partial Y}{\partial z}=kY\quad\Longrightarrow\quad \frac DU\frac{\partial Y}{\partial z}=\frac kU\,Y\qquad(z=0).$$

If $k$ does not depend on pressure, $k/U\propto P$. This coefficient does change, and it breaks the invariance.

For a size, kinetic theory gives $k=s\bar v/4$, with $\bar v$ the mean thermal speed of the precursor and $s$ the probability that a molecule striking the surface reacts. I assume $s=0.01$, which gives $k=1.02$ m/s. With this wall condition I solved the momentum and species equations numerically, by implicit finite-volume steps along the plate. Relative to instant reaction at the same pressure, the results are:

| $P$ (Torr) | $h/k$ at 50 mm | $J$ at 50 mm | mean $J$, 0–50 mm |
|---|---|---|---|
| 760 | 0.014 | 0.998 | 0.97 |
| 76 | 0.14 | 0.95 | 0.78 |
| 7.6 | 1.4 | 0.46 | 0.26 |

For this assumed $s$, going from 760 to 76 Torr costs about 5 % of the growth rate at 50 mm, but about 20 % of the plate average. At still lower pressure, where $h\gg k$, the wall mole fraction approaches $y$ and the flux tends to $kcy$, proportional to $P$.

Q: Why does the average suffer more than the point at 50 mm?

A: Since $\delta\propto\sqrt x$, $h\propto x^{-1/2}$. Near the leading edge the supply is fast and the surface is the slower step, so much of the loss lies there. The precursor left unused upstream stays in the gas and enriches what arrives downstream.

For the same reason, adding the two resistances locally, $J/J_{\text{instant}}=1/(1+h/k)$, is inaccurate here. At 76 Torr it gives $1/1.141=0.88$ at 50 mm, against 0.95 from the full equation. It assumes that the wall mole fraction found at 50 mm holds all the way upstream, whereas the true value there is higher.

Q: My duct has a ceiling and side walls. If their layers fill it, does the result collapse?

A: The formula for $\delta$ fails, but the invariance survives. In a duct one keeps diffusion in all directions and the pressure gradient. With $\hat p$ the small pressure variation along the flow divided by $\rho U^2$, the steady equations are

$$\hat{\mathbf u}\cdot\nabla\hat{\mathbf u}=-\nabla\hat p+\frac{\nu}{U}\nabla^2\hat{\mathbf u},\qquad \nabla\cdot\hat{\mathbf u}=0,\qquad \hat{\mathbf u}\cdot\nabla Y=\frac DU\nabla^2Y .$$

The same two coefficients appear, and $\hat p$ adjusts to satisfy continuity. For the same inlet profile and instant reaction, $Y$ is again independent of $P$.

The number 4.2 mm does shift. If layers start on all four walls at $x=0$, their slow gas takes up the equivalent of 20 % of the section at 50 mm, which suggests a core speed up to about $1/0.80=1.25$ times higher there. A uniform speed higher by that factor would raise the flux by $\sqrt{1.25}$, or 12 %. This is only a size estimate, and probably a low one, since the acceleration also steepens the velocity profile at the plate. The shift is the same at both pressures.

Q: How close is all this to a real reactor?

A: A growth rate of a few µm/h is ordinary for GaAs, and 1.9 µm/h is in range. That does not test the model, since the rate is proportional to the mole fraction I assumed. The flow, roughly 130 standard litres per minute, is large for a small research reactor; I chose it to keep the layer thin compared with the duct. With less flow, or with hydrogen as carrier, the layers may fill the duct.

The assumption most open to question is preheated gas, since many reactors have cold inlet gas and cold walls. A temperature gradient then drives heavy precursor away from the hot plate. With an assumed thermal diffusion factor of 0.3, the size of the drift relative to ordinary diffusion is roughly $0.3\ln(900/300)=0.33$. It is proportional to the local $Y$, which falls to zero at the plate, so in a stagnant film its average effect would be roughly half of this, and the predicted flux would be too high by about 20 per cent. In the flowing layer on an open plate the effect is smaller, about 8 per cent for these inputs. The thermal-diffusion flux also contains the product $cD$, so it does not by itself introduce a pressure dependence. Cold gas also lowers the flux in a more direct way: at the same molar flow it moves three times more slowly, and $\mu$ and $cD$ are smaller away from the plate. On an open plate, with $\mu$ and $cD$ taken proportional to $T^{0.7}$, this alone puts the flux about 40 per cent below the preheated value, a larger change than thermal diffusion causes. It is the same at both pressures, so it does not introduce a pressure dependence either.

Buoyancy can. Its strength is measured by the Rayleigh number, which varies as $1/\nu^2$ and hence as $P^2$. For gas and ceiling at 300 K, with $\nu$ taken at 900 K and the expansion coefficient at the mean temperature of 600 K, it is about $4\times10^4$ at 760 Torr and $4\times10^2$ at 76 Torr. A wide layer heated from below becomes unstable near 1700. That limit applies once the gas is heated through the full height of the duct. At 50 mm only the gas near the plate is heated, so this limit does not decide whether rolls have formed there. Farther along a long hot plate they are possible at 760 Torr, and pumping down could change the growth rate there by weakening them. The value at 76 Torr is not a guarantee of stability, because the colder gas is denser and raises the number: with $\nu$ taken at 600 K both values are nearly four times larger, about 1600 at 76 Torr, close to the threshold.

Reactions in the gas are also left out. Trimethylgallium decomposes in hot gas, with a lifetime at 900 K roughly of order 0.1 s, so in preheated gas a sizeable part can break up before it reaches the plate; at 76 Torr it has ten times less time to do so. This too can make the growth rate depend on pressure.

Q: And the thin-gas limit itself?

A: It is not reached in this example. At 76 Torr the free path is 2.5 µm, or $6\times10^{-4}$ of $\delta$, and the speed is 3 % of the speed of sound. Both ratios grow as $1/P$, so at fixed molar flow they eventually end the argument. With the surface rate assumed here, slow reaction ends it first: at 7.6 Torr the free path is still below 1 % of $\delta$ and the speed is about 30 % of the speed of sound, while the local flux has already lost more than half its transport-limited value.

Numerical values quoted here were computed with a short program.
